# Black-white point groups from index-two subgroups: counting the 122 types: a program that tests the result

```python
# RESULT UNDER TEST: there are 32 ordinary + 32 grey + 58 black-white = 122
# magnetic point groups, up to conjugation by O(3).
# G: spatial point group; theta: time reversal, commuting with all of G.
# chi: G -> {+1,-1}: sign character; chi(g) = -1 means g occurs with theta.
# H = kernel of chi: the index-two subgroup of operations without theta.
# Types are orbits of nontrivial chi under the normalizer of G in O(3).
# Direct subgroup enumeration counts distinct multisets of (trace,
# determinant, theta sign). Conjugation cannot change a multiset, so this
# count alone is only a lower bound on the number of types. For the
# black-white groups, the character orbits over the 32 groups G supply the
# matching upper bound.
from fractions import Fraction
from itertools import combinations_with_replacement, product
from operator import mul
import numpy as np
from scipy.spatial.transform import Rotation


def rot(order, axis):
    axis = np.array(axis, dtype=float)
    axis /= np.linalg.norm(axis)
    return Rotation.from_rotvec(2 * np.pi / order * axis).as_matrix()


def key(matrix):
    return tuple(np.rint(1000 * matrix).astype(int).ravel().tolist())


def build(generators, dim=3):
    """Matrices, lookup and multiplication table of the generated group."""
    mats = [np.eye(dim)]
    index = {key(mats[0]): 0}
    for m in mats:
        for g in generators:
            p = m @ g
            if key(p) not in index:
                index[key(p)] = len(mats)
                mats.append(p)
                assert len(mats) <= 96
    table = [[index[key(a @ b)] for b in mats] for a in mats]
    return mats, index, table


def span(table, gens):
    seen, queue = {0}, [0]
    for x in queue:
        for g in gens:
            y = table[x][g]
            if y not in seen:
                seen.add(y)
                queue.append(y)
    return frozenset(seen)


def all_subgroups(table):
    """Every subgroup, by adjoining one element at a time."""
    trivial = frozenset([0])
    found, queue = {trivial: ()}, [trivial]
    for sub in queue:
        covered = set(sub)
        for g in range(len(table)):
            if g in covered:
                continue
            covered.update(table[k][g] for k in sub)
            gens = found[sub] + (g,)
            bigger = span(table, gens)
            if bigger not in found:
                found[bigger] = gens
                queue.append(bigger)
    return list(found)


def extend(table, gens, images, multiply, unit):
    """Extend generator images to a homomorphism, or return None."""
    image, queue = {0: unit}, [0]
    for x in queue:
        for g, h in zip(gens, images):
            y, value = table[x][g], multiply(image[x], h)
            if y not in image:
                image[y] = value
                queue.append(y)
            elif image[y] != value:
                return None
    return tuple(image[x] for x in range(len(table)))


def sign_characters(table, gens):
    trials = (extend(table, gens, s, mul, 1)
              for s in product((1, -1), repeat=len(gens)))
    return [c for c in trials if c is not None and -1 in c]


def orbits(characters, permutations):
    result, used = [], set()
    for start in characters:
        if start in used:
            continue
        orbit = [start]
        used.add(start)
        for c in orbit:
            for p in permutations:
                d = tuple(c[i] for i in p)
                if d not in used:
                    used.add(d)
                    orbit.append(d)
        result.append(orbit)
    return result


def automorphisms(table, gens):
    """All abstract automorphisms, by exhaustive generator images."""
    orders = [len(span(table, [x])) for x in range(len(table))]
    choices = [[x for x, n in enumerate(orders) if n == orders[g]]
               for g in gens]
    result = []
    for images in product(*choices):
        f = extend(table, gens, images, lambda a, b: table[a][b], 0)
        if f is not None and len(set(f)) == len(table):
            result.append(f)
    return result


def signature(mats, signs):
    rows = []
    for m, s in zip(mats, signs):
        trace = np.trace(m)
        assert abs(trace - round(trace)) < 1e-8
        rows.append((round(trace), round(np.linalg.det(m)), int(s)))
    return tuple(sorted(rows))


def moment_dimension(mats, signs):
    """Dimension of solutions of m = chi(g) det(g) g m for all g."""
    acts = [s * np.linalg.det(m) * m for m, s in zip(mats, signs)]
    equations = np.vstack([a - np.eye(3) for a in acts])
    dimension = 3 - np.linalg.matrix_rank(equations, tol=1e-7)
    assert abs(np.mean([np.trace(a) for a in acts]) - dimension) < 1e-8
    return int(dimension)


Z, X, CUBE = (0, 0, 1), (1, 0, 0), (1, 1, 1)
E, I = np.eye(3), -np.eye(3)
C2, C3, C4, C6 = (rot(n, Z) for n in (2, 3, 4, 6))
C2X, C3D = rot(2, X), rot(3, CUBE)
proper = {
    "1": [], "2": [C2], "3": [C3], "4": [C4], "6": [C6],
    "222": [C2, C2X], "32": [C3, C2X], "422": [C4, C2X],
    "622": [C6, C2X], "23": [C2, C3D], "432": [C4, C3D]}
central_names = ["-1", "2/m", "-3", "4/m", "6/m", "mmm", "-3m",
                 "4/mmm", "6/mmm", "m-3", "m-3m"]
generators = dict(proper)
generators.update({name: gens + [I] for name, gens
                   in zip(central_names, proper.values())})
generators.update({
    "m": [-C2], "-4": [-C4], "-6": [-C6], "mm2": [C2, -C2X],
    "3m": [C3, -C2X], "4mm": [C4, -C2X], "-42m": [-C4, C2X],
    "6mm": [C6, -C2X], "-6m2": [-C6, C2X], "-43m": [-C4, C3D]})
groups = {name: build(gens) for name, gens in generators.items()}
names = {signature(g[0], [1] * len(g[0])): name
         for name, g in groups.items()}
assert len(names) == len(groups)

# Direct enumeration inside the two maximal crystallographic point groups.
ordinary, grey, blackwhite = set(), set(), set()
for parent in ("m-3m", "6/mmm"):
    blocks = []
    for spatial, sign in [(g, 1) for g in generators[parent]] + [(E, -1)]:
        block = np.eye(4)
        block[:3, :3] = spatial
        block[3, 3] = sign
        blocks.append(block)
    mats, index, table = build(blocks, 4)
    theta = index[key(np.diag([1, 1, 1, -1]))]
    for sub in all_subgroups(table):
        signs = [round(mats[i][3, 3]) for i in sub]
        sig = signature([mats[i][:3, :3] for i in sub], signs)
        if -1 not in signs:
            ordinary.add(sig)
        elif theta in sub:
            grey.add(sig)
        else:
            blackwhite.add(sig)
assert ordinary == set(names)

# Pole-counting equation for nontrivial crystallographic rotation groups.
pole_orders = []
for count in (2, 3):
    for stabilizers in combinations_with_replacement((2, 3, 4, 6), count):
        rest = sum(Fraction(1, n) for n in stabilizers) - (count - 2)
        if rest > 0:
            order = 2 / rest
            if order.denominator == 1 and all(
                    order.numerator % n == 0 for n in stabilizers):
                pole_orders.append(order.numerator)
rotation_sigs = [s for s in ordinary if all(row[1] == 1 for row in s)]
assert sorted([1] + pole_orders) == sorted(len(s) for s in rotation_sigs)

# Character construction and explicit normalizing operations.
conjugators = groups["m-3m"][0] + [rot(8, Z), rot(12, Z)]
constructed, mixed = set(), set()
total_signs = total_classes = total_abstract = mixed_classes = 0
ferro_ordinary = ferro_blackwhite = 0
example_orbits = None
print("G | order | sign irreps | O(3) types | abstract types | H")
for name, (mats, index, table) in groups.items():
    gens = [index[key(g)] for g in generators[name]]
    characters = sign_characters(table, gens)
    kernels = {frozenset(i for i, s in enumerate(c) if s == 1)
               for c in characters}
    halves = {s for s in all_subgroups(table) if 2 * len(s) == len(mats)}
    assert kernels == halves and len(kernels) == len(characters)
    squares = span(table, [table[i][i] for i in range(len(mats))])
    assert len(characters) == len(mats) // len(squares) - 1

    permutations = []
    for b in conjugators:
        p = [index.get(key(b @ m @ b.T)) for m in mats]
        if None not in p:
            permutations.append(p)
    classes = orbits(characters, permutations)
    abstract = orbits(characters, automorphisms(table, gens))
    class_sigs = {signature(mats, c[0]) for c in classes}
    assert len(class_sigs) == len(classes)
    for orbit in classes:
        assert len({signature(mats, c) for c in orbit}) == 1
    constructed |= class_sigs
    if name == "mm2":
        assert len(abstract) < len(classes)
    if name == "4/mmm":
        example_orbits = classes
    if name in proper:
        mixed_classes += len(classes)
        for orbit in classes:
            improper = [s * m for s, m in zip(orbit[0], mats)]
            mixed.add(signature(improper, [1] * len(mats)))

    total_signs += len(characters)
    total_classes += len(classes)
    total_abstract += len(abstract)
    ferro_ordinary += moment_dimension(mats, [1] * len(mats)) > 0
    ferro_blackwhite += sum(moment_dimension(mats, c[0]) > 0
                            for c in classes)
    halving = []
    for orbit in classes:
        sub = [m for m, s in zip(mats, orbit[0]) if s == 1]
        halving.append(names[signature(sub, [1] * len(sub))])
    print(f"{name:5s} | {len(mats):2d} | {len(characters)} | "
          f"{len(classes)} | {len(abstract)} | "
          f"{', '.join(halving) or 'none'}")

assert constructed == blackwhite and total_classes == len(blackwhite)
with_inversion = {s for s in ordinary if (-3, -1, 1) in s}
without_inversion = ordinary - with_inversion - set(rotation_sigs)
assert mixed == without_inversion and mixed_classes == len(mixed)
assert len(with_inversion) == len(rotation_sigs)
assert (len(ordinary), len(grey), len(blackwhite)) == (32, 32, 58)
total = len(ordinary) + len(grey) + len(blackwhite)
assert total == 122

# The seven sign characters of 4/mmm and their uniform moments.
mats, index, table = groups["4/mmm"]
probes = [C4, C2X, rot(2, (1, 1, 0)), I, -C2]
turn = rot(8, Z)
turned = [index[key(turn @ m @ turn.T)] for m in mats]
print("4/mmm: type | signs C4z,C2x,C2xy,i,mz | H | moment projector xx,yy,zz")
for number, orbit in enumerate(example_orbits, 1):
    assert {tuple(c[i] for i in turned) for c in orbit} == set(orbit)
    for c in orbit:
        signs = " ".join(f"{c[index[key(p)]]:+d}" for p in probes)
        sub = [m for m, s in zip(mats, c) if s == 1]
        sub_name = names[signature(sub, [1] * len(sub))]
        projector = sum(s * np.linalg.det(m) * m
                        for m, s in zip(mats, c)) / len(mats)
        assert abs(np.trace(projector) - moment_dimension(mats, c)) < 1e-8
        diagonal = " ".join(str(round(v)) for v in np.diag(projector))
        print(f"{number} | {signs} | {sub_name} | {diagonal}")

print("rotation groups (count):", len(rotation_sigs))
print("groups containing inversion (count):", len(with_inversion))
print("other improper groups (count):", len(without_inversion))
print("nontrivial sign irreps, all G (count):", total_signs)
print("removed by O(3) equivalence (count):", total_signs - total_classes)
print("types if abstract automorphisms were used (count):", total_abstract)
print("ordinary magnetic groups (count):", len(ordinary))
print("grey magnetic groups (count):", len(grey))
print("black-white magnetic groups (count):", len(blackwhite))
print("all magnetic point groups (count):", total)
print("ferromagnetic ordinary groups (count):", ferro_ordinary)
print("ferromagnetic black-white groups (count):", ferro_blackwhite)
print("all ferromagnetic groups (count):", ferro_ordinary + ferro_blackwhite)
print("done: every assertion held")
```

Output:

```
G | order | sign irreps | O(3) types | abstract types | H
1     |  1 | 0 | 0 | 0 | none
2     |  2 | 1 | 1 | 1 | 1
3     |  3 | 0 | 0 | 0 | none
4     |  4 | 1 | 1 | 1 | 2
6     |  6 | 1 | 1 | 1 | 3
222   |  4 | 3 | 1 | 1 | 2
32    |  6 | 1 | 1 | 1 | 3
422   |  8 | 3 | 2 | 2 | 4, 222
622   | 12 | 3 | 2 | 2 | 6, 32
23    | 12 | 0 | 0 | 0 | none
432   | 24 | 1 | 1 | 1 | 23
-1    |  2 | 1 | 1 | 1 | 1
2/m   |  4 | 3 | 3 | 1 | 2, -1, m
-3    |  6 | 1 | 1 | 1 | 3
4/m   |  8 | 3 | 3 | 2 | 4, 2/m, -4
6/m   | 12 | 3 | 3 | 1 | 6, -3, -6
mmm   |  8 | 7 | 3 | 1 | 222, 2/m, mm2
-3m   | 12 | 3 | 3 | 2 | 32, -3, 3m
4/mmm | 16 | 7 | 5 | 3 | 422, 4/m, 4mm, mmm, -42m
6/mmm | 24 | 7 | 5 | 2 | 622, 6/m, 6mm, -3m, -6m2
m-3   | 24 | 1 | 1 | 1 | 23
m-3m  | 48 | 3 | 3 | 2 | 432, m-3, -43m
m     |  2 | 1 | 1 | 1 | 1
-4    |  4 | 1 | 1 | 1 | 2
-6    |  6 | 1 | 1 | 1 | 3
mm2   |  4 | 3 | 2 | 1 | 2, m
3m    |  6 | 1 | 1 | 1 | 3
4mm   |  8 | 3 | 2 | 2 | 4, mm2
-42m  |  8 | 3 | 3 | 2 | -4, 222, mm2
6mm   | 12 | 3 | 2 | 2 | 6, 3m
-6m2  | 12 | 3 | 3 | 2 | -6, 32, 3m
-43m  | 24 | 1 | 1 | 1 | 23
4/mmm: type | signs C4z,C2x,C2xy,i,mz | H | moment projector xx,yy,zz
1 | +1 +1 +1 -1 -1 | 422 | 0 0 0
2 | +1 -1 -1 +1 +1 | 4/m | 0 0 1
3 | +1 -1 -1 -1 -1 | 4mm | 0 0 0
4 | -1 +1 -1 +1 +1 | mmm | 0 0 0
4 | -1 -1 +1 +1 +1 | mmm | 0 0 0
5 | -1 +1 -1 -1 -1 | -42m | 0 0 0
5 | -1 -1 +1 -1 -1 | -42m | 0 0 0
rotation groups (count): 11
groups containing inversion (count): 11
other improper groups (count): 10
nontrivial sign irreps, all G (count): 73
removed by O(3) equivalence (count): 15
types if abstract automorphisms were used (count): 41
ordinary magnetic groups (count): 32
grey magnetic groups (count): 32
black-white magnetic groups (count): 58
all magnetic point groups (count): 122
ferromagnetic ordinary groups (count): 13
ferromagnetic black-white groups (count): 18
all ferromagnetic groups (count): 31
done: every assertion held
```
